**Thermal electrons from deep oxygen vacancies in ZnO**

The program solves charge neutrality for vacancies in charge states 0, + and 2+, with density $N$, mean ionization energy $\Delta$ and $U=d_2-d_1$, where $d_1$ and $d_2$ are the first and second ionization energies. The level depth and material parameters are rough inputs; no hybrid-functional calculation is performed. For $\Delta=1.0$ eV, $U=-0.8$ eV and $N=10^{18}$ cm$^{-3}$, the electron density at 300 K is $1.95\times10^7$ cm$^{-3}$. Assertions compare the cubic neutrality law with a Fermi–Dirac band calculation, and its counting rule with an enumeration of a finite system at fixed electron number. Others test the stable charge states, the activation energies in two limits, the compensation formula and the depth needed for $10^{16}$ electrons per cm$^3$, which is 0.22 eV in this three-state model at $U=-0.8$ eV. There $d_2$ would be an unphysical $-0.18$ eV; including the hydrogen-like bound state of the 2+ vacancy raises the needed depth to about 0.25 eV. The safety margin depends on $U$: with the depth reduced to 0.50 eV, the density is about $8\times10^{15}$ cm$^{-3}$ at $U=+0.4$ eV, almost the target, $1.7\times10^{14}$ cm$^{-3}$ at $U=0$, and only $7.3\times10^{12}$ cm$^{-3}$ at $U=-0.8$ eV. By contrast, $10^{17}$ cm$^{-3}$ effective-mass donors give $7.6\times10^{16}$ cm$^{-3}$ electrons.

## Check in Python

```python
# Result under test: oxygen vacancies with a (2+/0) level about 1 eV below the
# conduction-band minimum (CBM) of ZnO give negligible thermal electrons at 300 K.
# Energies in eV from the CBM; densities in cm^-3; temperatures in K.
# d1, d2: first and second ionization energies; depth = (d1+d2)/2; U = d2-d1.
# n1 = Nc*exp(-depth/kT), with Nc the conduction-band effective density of states.
# The level and material parameters are rough inputs, not computed here.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gammaln

KB = sc.k / sc.e
GAP, MASS_E, MASS_H = 3.4, 0.28, 0.6
EPS_STATIC, EPS_FAST = 8.5, 3.7
DEPTH, U_EFF, N_VAC, T_ROOM = 1.0, -0.8, 1e18, 300.0
N_SHALLOW, N_ACC, N_TARGET, MOBILITY = 1e17, 1e16, 1e16, 150.0
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # eV nm


def band_density(mass, temp):
    return 2e-6 * (2 * np.pi * mass * sc.m_e * sc.k * temp / sc.h**2) ** 1.5


t_grid = np.linspace(0.0, 12.0, 601)


def electrons(ef, temp, mass=MASS_E):
    """Parabolic band with Fermi-Dirac filling, by quadrature."""
    y = 2 * t_grid**2 / (1 + np.exp(t_grid**2 - ef / (KB * temp)))
    integral = (t_grid[1] - t_grid[0]) * (y.sum() - 0.5 * (y[0] + y[-1]))
    return band_density(mass, temp) * 2 / np.sqrt(np.pi) * integral


def holes(ef, temp):
    return band_density(MASS_H, temp) * np.exp((-GAP - ef) / (KB * temp))


def vacancy_states(ef, temp, depth, u, total):
    d1 = depth - u / 2
    w1 = 2 * np.exp(-(d1 + ef) / (KB * temp))
    w2 = np.exp(-2 * (depth + ef) / (KB * temp))
    z = 1 + w1 + w2
    return total * w1 / z, total * w2 / z


# Effective-mass donor depth, checked by solving the radial equation.
shallow_depth = (sc.physical_constants["Rydberg constant times hc in eV"][0]
                 * MASS_E / EPS_STATIC**2)
step = 0.01
radius = step * np.arange(1, 3001)
kinetic = sc.hbar**2 / (2 * MASS_E * sc.m_e * sc.e) * 1e18
ground = eigh_tridiagonal(
    2 * kinetic / step**2 - COULOMB / (EPS_STATIC * radius),
    np.full(2999, -kinetic / step**2), eigvals_only=True,
    select="i", select_range=(0, 0))[0]
assert abs(-ground / shallow_depth - 1) < 1e-3


def solve(temp=T_ROOM, depth=DEPTH, u=U_EFF, total=N_VAC,
          donors=0.0, acceptors=0.0, mass=MASS_E):
    """Solve charge neutrality; return Fermi energy and electron density."""
    def imbalance(ef):
        one, two = vacancy_states(ef, temp, depth, u, total)
        shallow = donors / (1 + 2 * np.exp((ef + shallow_depth) / (KB * temp)))
        return (np.log(one + 2 * two + shallow + holes(ef, temp))
                - np.log(electrons(ef, temp, mass) + acceptors))
    ef = brentq(imbalance, -GAP, 0.3, xtol=1e-14)
    return ef, electrons(ef, temp, mass)


def cubic_root(a, b, total):
    """Positive root of n^3 + a n^2 + (b-total*a)n - 2 total*b = 0."""
    s = (2 * total * b) ** (1 / 3)
    roots = np.roots([1, a / s, (b - total * a) / s**2, -1])
    good = [r.real for r in roots if abs(r.imag) < 1e-9 and r.real > 0]
    assert len(good) == 1
    return s * good[0]


# Stable charge states from the lower envelope of formation energies.
ef_grid = np.linspace(-GAP, 0, 34001)


def stable_charges(u):
    d1 = DEPTH - u / 2
    lines = np.array([0 * ef_grid, ef_grid + d1, 2 * ef_grid + 2 * DEPTH])
    return np.argmin(lines, axis=0)


charges = stable_charges(U_EFF)
assert set(charges) == {0, 2}
assert set(stable_charges(-U_EFF)) == {0, 1, 2}
crossing = ef_grid[np.flatnonzero(charges == 0)[0]]
assert abs(crossing + DEPTH) < 2.1e-4

# Enumerate a finite system at fixed electron number, without a Fermi energy.
sites, band_states, e1, e2 = 4000, 10**6, 13.0, 8.0
i = np.arange(501)[:, None]
j = np.arange(301)[None, :]
free = i + 2 * j
log_weight = (gammaln(sites + 1) - gammaln(sites - i - j + 1)
              - gammaln(i + 1) - gammaln(j + 1) + i * np.log(2)
              + gammaln(band_states + 1) - gammaln(free + 1)
              - gammaln(band_states - free + 1) - i * e1 - j * (e1 + e2))
weight = np.exp(log_weight - log_weight.max())
counted = (weight * free).sum() / weight.sum()
predicted = cubic_root(2 * band_states * np.exp(-e1),
                       band_states**2 * np.exp(-e1 - e2), sites)
assert abs(counted / predicted - 1) < 0.005  # finite-number fluctuations

# Full band integral and neutrality against the cubic law.
density = {}
for temp in (300.0, 400.0, 1000.0):
    density[temp] = solve(temp=temp)[1]
    nc_t = band_density(MASS_E, temp)
    a = 2 * nc_t * np.exp(-(DEPTH - U_EFF / 2) / (KB * temp))
    b = (nc_t * np.exp(-DEPTH / (KB * temp))) ** 2
    assert abs(density[temp] / cubic_root(a, b, N_VAC) - 1) < 1e-3

kt = KB * T_ROOM
nc = band_density(MASS_E, T_ROOM)
n1 = nc * np.exp(-DEPTH / kt)
ef_vac, n_vac = solve()
plus, double_plus = vacancy_states(ef_vac, T_ROOM, DEPTH, U_EFF, N_VAC)
simple = (2 * N_VAC * n1**2) ** (1 / 3)
assert abs(simple / n_vac - 1) < 0.10  # omitted singly charged vacancies
assert holes(ef_vac, T_ROOM) < 1e-10 * n_vac


def activation(u, power):
    low, high = 295.0, 305.0
    ratio = np.log(solve(temp=high, u=u)[1] / solve(temp=low, u=u)[1])
    return ((ratio - power * np.log(high / low))
            / (1 / (KB * low) - 1 / (KB * high)))


act_double = activation(-1.6, 1.0)
act_single = activation(0.8, 0.75)
assert abs(act_double - 2 * DEPTH / 3) < 1e-3
assert abs(act_single - (DEPTH - 0.4) / 2) < 1e-3

# Compensation and the effect of independent shallow donors.
n_comp = solve(acceptors=N_ACC)[1]
comp_formula = n1 * np.sqrt((2 * N_VAC - N_ACC) / N_ACC)
assert abs(n_comp / comp_formula - 1) < 1e-3
ef_sh, n_sh = solve(total=0.0, donors=N_SHALLOW)
ef_both, n_both = solve(donors=N_SHALLOW)
assert abs(n_both / n_sh - 1) < 1e-9
one, two = vacancy_states(ef_both, T_ROOM, DEPTH, U_EFF, N_VAC)
vac_gift = one + 2 * two

# Depth needed to reach the target density in the three-state model at U = U_EFF.
# Hydrogen-like bound states of the 2+ vacancy are left out.
needed = brentq(lambda d: np.log(solve(depth=d)[1] / N_TARGET), 0.05, 0.8)
needed_formula = kt * np.log(
    nc / (N_TARGET * np.sqrt(N_TARGET / (2 * N_VAC - N_TARGET))))
assert abs(needed - needed_formula) < 1e-3

# Formal limit in which each oxygen site is an independent vacancy.
lat_a, lat_c = 0.325, 0.521
oxygen_sites = 2e21 / (np.sqrt(3) / 2 * lat_a**2 * lat_c)
n_all = solve(total=oxygen_sites)[1]
n_u0 = solve(u=0.0)[1]

# Trial reduction of the depth by several effects, with U held at U_EFF.
# The screening shift counts the ion only, not the freed electrons.
level_error = 0.3
entropy_kb = 5.0
entropy_shift = entropy_kb * kt
debye = np.sqrt(EPS_STATIC * sc.epsilon_0 * kt / (sc.e * n_sh * 1e6)) * 1e9
screen_shift = COULOMB / (EPS_STATIC * debye)
small_r = 1e-4
charging = quad(lambda z: z * COULOMB / EPS_STATIC
                * (-np.expm1(-small_r / debye)) / small_r, 0, 2)[0] / 2
assert abs(charging / screen_shift - 1) < 1e-3
field = 0.01  # MV/cm
field_nm = field * 0.1  # V/nm
field_shift = 2 * np.sqrt(2 * COULOMB * field_nm / EPS_FAST)
r = np.geomspace(1, 1000, 20001)
barrier = np.max(-2 * COULOMB / (EPS_FAST * r) - field_nm * r)
assert abs(-barrier / field_shift - 1) < 1e-4
worst_depth = (DEPTH - level_error - entropy_shift
               - screen_shift - field_shift)
n_worst = solve(depth=worst_depth)[1]
mass_factor = solve(mass=1.2 * MASS_E)[1] / n_vac
boltz_error = 100 * (nc * np.exp(ef_sh / kt) / n_sh - 1)
decay = sc.hbar / np.sqrt(2 * MASS_E * sc.m_e * DEPTH * sc.e) * 1e9
spacing = (3 / (4 * np.pi * N_VAC)) ** (1 / 3) * 1e7
overlap = np.exp(-2 * spacing / decay)
assert max(n_vac, n_u0, n_all, n_worst) < 0.1 * N_TARGET
assert n_sh > N_TARGET and needed < worst_depth


def resistivity(n):
    return 1 / (sc.e * n * MOBILITY)


print(f"Temperature: {T_ROOM:.0f} K; kT: {kt:.5f} eV")
print(f"Input gap: {GAP:.1f} eV")
print(f"Input electron, hole mass: {MASS_E:.2f}, {MASS_H:.2f} m_e")
print(f"Input static, fast permittivity: {EPS_STATIC:.1f}, {EPS_FAST:.1f}")
print(f"Input vacancy depth, U: {DEPTH:.2f}, {U_EFF:.2f} eV")
print(f"First, second ionization: {DEPTH-U_EFF/2:.2f}, {DEPTH+U_EFF/2:.2f} eV")
print(f"Formation-line crossing: {crossing:.3f} eV from CBM")
print(f"Vacancy density: {N_VAC:.2e} cm^-3")
print(f"Band density Nc: {nc:.3e} cm^-3")
print(f"Density n1: {n1:.3e} cm^-3")
print(f"Enumeration, cubic electrons: {counted:.2f}, {predicted:.2f}")
print(f"Fermi energy, vacancies only: {ef_vac:.4f} eV from CBM")
print(f"Electrons, vacancies only: {n_vac:.3e} cm^-3")
print(f"Simple cube-root estimate: {simple:.3e} cm^-3")
print(f"Singly charged vacancies: {plus:.3e} cm^-3")
print(f"Doubly charged vacancies: {double_plus:.3e} cm^-3")
print(f"Hole density: {holes(ef_vac, T_ROOM):.2e} cm^-3")
print(f"Electrons at 400 K: {density[400.0]:.3e} cm^-3")
print(f"Electrons at 1000 K: {density[1000.0]:.3e} cm^-3")
print(f"Activation, U=-1.6 eV: {act_double:.4f} eV")
print(f"Activation, U=+0.8 eV: {act_single:.4f} eV")
print(f"Electrons if U=0: {n_u0:.3e} cm^-3")
print(f"Target electron density: {N_TARGET:.2e} cm^-3")
print(f"Target/vacancy-supplied ratio: {N_TARGET/n_vac:.2e}")
print(f"Depth needed for target: {needed:.3f} eV")
print(f"Input lattice a, c: {lat_a:.3f}, {lat_c:.3f} nm")
print(f"Oxygen-site density: {oxygen_sites:.3e} cm^-3")
print(f"Electrons, formal all-site limit: {n_all:.3e} cm^-3")
print(f"Acceptor density: {N_ACC:.2e} cm^-3")
print(f"Electrons with acceptors: {n_comp:.3e} cm^-3")
print(f"Shallow donor density: {N_SHALLOW:.2e} cm^-3")
print(f"Effective-mass donor depth: {shallow_depth:.4f} eV")
print(f"Electrons, shallow donors only: {n_sh:.3e} cm^-3")
print(f"Fermi energy, shallow only: {ef_sh:.4f} eV from CBM")
print(f"Vacancy electrons beside them: {vac_gift:.2e} cm^-3")
print(f"Input mobility: {MOBILITY:.0f} cm^2/Vs")
print(f"Resistivity, vacancies only: {resistivity(n_vac):.2e} ohm cm")
print(f"Resistivity, shallow only: {resistivity(n_sh):.3f} ohm cm")
print(f"Allowed level error: {level_error:.2f} eV")
print(f"Entropy per electron: {entropy_kb:.1f} k_B; shift {entropy_shift:.3f} eV")
print(f"Debye length: {debye:.2f} nm; shift {screen_shift:.3f} eV")
print(f"Field: {field:.2f} MV/cm; lowering {field_shift:.3f} eV")
print(f"Reduced depth: {worst_depth:.3f} eV")
print(f"Electrons, reduced depth, same U: {n_worst:.3e} cm^-3")
print(f"Density factor for 20% larger mass: {mass_factor:.3f}")
print(f"Boltzmann error, shallow case: {boltz_error:.2f} %")
print(f"Vacancy sphere radius: {spacing:.2f} nm")
print(f"Bound-state decay length: {decay:.3f} nm")
print(f"Squared overlap factor: {overlap:.2e}")
print("PASS")
```

It prints:

```
Temperature: 300 K; kT: 0.02585 eV
Input gap: 3.4 eV
Input electron, hole mass: 0.28, 0.60 m_e
Input static, fast permittivity: 8.5, 3.7
Input vacancy depth, U: 1.00, -0.80 eV
First, second ionization: 1.40, 0.60 eV
Formation-line crossing: -1.000 eV from CBM
Vacancy density: 1.00e+18 cm^-3
Band density Nc: 3.718e+18 cm^-3
Density n1: 5.903e+01 cm^-3
Enumeration, cubic electrons: 211.72, 212.06
Fermi energy, vacancies only: -0.6715 eV from CBM
Electrons, vacancies only: 1.949e+07 cm^-3
Simple cube-root estimate: 1.910e+07 cm^-3
Singly charged vacancies: 1.155e+06 cm^-3
Doubly charged vacancies: 9.169e+06 cm^-3
Hole density: 1.70e-27 cm^-3
Electrons at 400 K: 1.661e+10 cm^-3
Electrons at 1000 K: 4.697e+15 cm^-3
Activation, U=-1.6 eV: 0.6667 eV
Activation, U=+0.8 eV: 0.3000 eV
Electrons if U=0: 1.087e+10 cm^-3
Target electron density: 1.00e+16 cm^-3
Target/vacancy-supplied ratio: 5.13e+08
Depth needed for target: 0.221 eV
Input lattice a, c: 0.325, 0.521 nm
Oxygen-site density: 4.197e+22 cm^-3
Electrons, formal all-site limit: 1.100e+09 cm^-3
Acceptor density: 1.00e+16 cm^-3
Electrons with acceptors: 8.327e+02 cm^-3
Shallow donor density: 1.00e+17 cm^-3
Effective-mass donor depth: 0.0527 eV
Electrons, shallow donors only: 7.596e+16 cm^-3
Fermi energy, shallow only: -0.1004 eV from CBM
Vacancy electrons beside them: 2.94e-04 cm^-3
Input mobility: 150 cm^2/Vs
Resistivity, vacancies only: 2.13e+09 ohm cm
Resistivity, shallow only: 0.548 ohm cm
Allowed level error: 0.30 eV
Entropy per electron: 5.0 k_B; shift 0.129 eV
Debye length: 12.64 nm; shift 0.013 eV
Field: 0.01 MV/cm; lowering 0.056 eV
Reduced depth: 0.502 eV
Electrons, reduced depth, same U: 7.303e+12 cm^-3
Density factor for 20% larger mass: 1.198
Boltzmann error, shallow case: 0.72 %
Vacancy sphere radius: 6.20 nm
Bound-state decay length: 0.369 nm
Squared overlap factor: 2.47e-15
PASS
```
